# Ewald energy of a periodic charge in anisotropic dielectrics and 4H-SiC: test program

```python
"""Image energy of a periodic point charge in an anisotropic dielectric.

Result under test: a charge q on a lattice (cell volume V), with a uniform
neutralizing background and dielectric tensor eps, has the energy per cell
    E = q^2 v / (8 pi eps0)
relative to one isolated charge in the same medium, where
    v = sum_{R!=0} erfc(eta s)/(sqrt(det eps) s)
      + (4 pi/V) sum_{G!=0} exp(-G.eps.G/(4 eta^2))/(G.eps.G)
      - pi/(V eta^2) - 2 eta/sqrt(pi det eps),    s^2 = R.eps^-1.R .
For a uniaxial tensor and a hexagonal cell, v also follows from a Madelung
constant of a rescaled isotropic cell and from a sum over charged layers.
Lengths are in angstrom, energies in eV; v has the unit 1/angstrom.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

PI = np.pi
COULOMB = constants.e / (4 * PI * constants.epsilon_0) * 1e10  # eV angstrom


def lattice_points(vectors, radius):
    """Nonzero lattice vectors no longer than radius (rows of vectors span)."""
    dual = np.linalg.inv(vectors).T
    limits = np.floor(radius * np.linalg.norm(dual, axis=1)).astype(int) + 1
    axes = [np.arange(-m, m + 1) for m in limits]
    mesh = np.meshgrid(*axes, indexing="ij")
    points = np.stack([m.ravel() for m in mesh], axis=1) @ vectors
    length = np.linalg.norm(points, axis=1)
    return points[(length > 1e-10) & (length <= radius)]


def reciprocal(vectors):
    return 2 * PI * np.linalg.inv(vectors).T


def quadratic(points, matrix):
    return np.sum((points @ matrix) * points, axis=1)


def natural_eta(cell, eps):
    volume = abs(np.linalg.det(cell))
    return np.sqrt(PI) * (np.sqrt(np.linalg.det(eps)) / volume) ** (1 / 3)


def ewald_vectors(cell, eps, eta):
    eigen = np.linalg.eigvalsh(eps)
    real = lattice_points(cell, 6.5 / eta * np.sqrt(eigen[-1]))
    recip = lattice_points(reciprocal(cell), 13 * eta / np.sqrt(eigen[0]))
    return real, recip


def ewald_parts(cell, eps, eta):
    """Real-space, reciprocal, background and self terms of v."""
    volume, det = abs(np.linalg.det(cell)), np.linalg.det(eps)
    real, recip = ewald_vectors(cell, eps, eta)
    s = np.sqrt(quadratic(real, np.linalg.inv(eps)))
    k2 = quadratic(recip, eps)
    return np.array([np.sum(erfc(eta * s) / s) / np.sqrt(det),
                     4 * PI / volume * np.sum(np.exp(-k2 / (4 * eta**2)) / k2),
                     -PI / (volume * eta**2),
                     -2 * eta / np.sqrt(PI * det)])


def ewald_shift(cell, eps):
    return ewald_parts(cell, eps, natural_eta(cell, eps)).sum()


def isolated_potential(points, eps):
    s = np.sqrt(quadratic(points, np.linalg.inv(eps)))
    return 1 / (np.sqrt(np.linalg.det(eps)) * s)


def make_periodic_potential(cell, eps):
    """Potential of unit charges plus background, in units of 1/(4 pi eps0)."""
    eta = natural_eta(cell, eps)
    volume, det = abs(np.linalg.det(cell)), np.linalg.det(eps)
    real, recip = ewald_vectors(cell, eps, eta)
    real = np.vstack([np.zeros(3), real])
    k2 = quadratic(recip, eps)
    weight = 4 * PI / volume * np.exp(-k2 / (4 * eta**2)) / k2
    inverse = np.linalg.inv(eps)

    def potential(point):
        s = np.sqrt(quadratic(point - real, inverse))
        near = np.sum(erfc(eta * s) / s) / np.sqrt(det)
        far = np.sum(weight * np.cos(recip @ point))
        return near + far - PI / (volume * eta**2)
    return potential


def sphere_rule():
    mu, weight = np.polynomial.legendre.leggauss(40)
    angle = 2 * PI * np.arange(80) / 80
    mu_grid, angle_grid = np.meshgrid(mu, angle, indexing="ij")
    rho = np.sqrt(1 - mu_grid**2)
    normals = np.stack([rho * np.cos(angle_grid), rho * np.sin(angle_grid),
                        mu_grid], axis=-1).reshape(-1, 3)
    return normals, np.repeat(weight * 2 * PI / 80, 80)


NORMALS, SOLID_ANGLE = sphere_rule()


def gaussian_shift(cell, eps):
    """v from spherical Gaussian charges, extrapolated to zero width.

    Twice the plane-wave energy of the periodic Gaussians, less twice the
    energy of an isolated one; no splitting into near and far parts."""
    volume = abs(np.linalg.det(cell))
    widths = np.array([0.03, 0.045, 0.06]) * volume ** (1 / 3)
    recip = lattice_points(reciprocal(cell), 5.8 / widths[0])
    g2, k2 = np.sum(recip**2, axis=1), quadratic(recip, eps)
    angular = np.sum(SOLID_ANGLE / quadratic(NORMALS, eps))
    values = []
    for width in widths:
        periodic = 4 * PI / volume * np.sum(np.exp(-g2 * width**2) / k2)
        isolated = angular * np.sqrt(PI) / (2 * width) / (2 * PI**2)
        values.append(periodic - isolated)
    x = widths**2
    result = 0.0
    for i in range(3):
        others = [j for j in range(3) if j != i]
        result += values[i] * np.prod([x[j] / (x[j] - x[i]) for j in others])
    return result


def hexagonal_plane(a):
    return a * np.array([[1.0, 0.0], [-0.5, np.sqrt(3) / 2]])


def hexagonal_cell(a, c):
    cell = np.zeros((3, 3))
    cell[:2, :2] = hexagonal_plane(a)
    cell[2, 2] = c
    return cell


def triangular_constant(eta):
    """Constant M of a triangular charge layer with planar background."""
    plane = hexagonal_plane(np.sqrt(2 / np.sqrt(3)))  # unit area
    r = np.linalg.norm(lattice_points(plane, 6.5 / eta), axis=1)
    g = np.linalg.norm(lattice_points(reciprocal(plane), 13 * eta), axis=1)
    return -(np.sum(erfc(eta * r) / r) + 2 * PI * np.sum(erfc(g / (2 * eta)) / g)
             - 2 * np.sqrt(PI) / eta - 2 * eta / np.sqrt(PI))


M_TRI = triangular_constant(np.sqrt(PI))


def layer_parts(a, c, perp, par):
    """Sheet, single-layer and interlayer terms of v for a uniaxial medium."""
    area = np.sqrt(3) / 2 * a**2
    ratio, mean = np.sqrt(perp / par), np.sqrt(perp * par)
    g = np.linalg.norm(lattice_points(reciprocal(hexagonal_plane(a)),
                                      40 / (c * ratio)), axis=1)
    return np.array([PI * c / (3 * area * par),
                     -M_TRI / (mean * np.sqrt(area)),
                     4 * PI / (area * mean)
                     * np.sum(1 / (g * np.expm1(g * ratio * c)))])


def madelung(gamma):
    """Isotropic hexagonal Madelung constant, scaled by V^(1/3)."""
    volume = np.sqrt(3) / 2 * gamma
    return -layer_parts(1.0, gamma, 1.0, 1.0).sum() * volume ** (1 / 3)


# --- General tensor and triclinic cell ---
cell_t = np.array([[1.0, 0.1, 0.0], [0.2, 1.1, 0.1], [-0.1, 0.25, 0.95]])
eps_t = np.array([[4.0, 0.6, -0.3], [0.6, 5.5, 0.5], [-0.3, 0.5, 3.2]])
volume_t = abs(np.linalg.det(cell_t))

# Flux of the displacement field of an isolated charge through a sphere.
step = 1e-4
gradient = np.stack([(isolated_potential(NORMALS + step * e, eps_t)
                      - isolated_potential(NORMALS - step * e, eps_t))
                     / (2 * step) for e in np.eye(3)], axis=1)
flux = -np.sum(SOLID_ANGLE * np.sum((gradient @ eps_t) * NORMALS, axis=1))
assert abs(flux / (4 * PI) - 1) < 1e-6

# Away from the charge only the background is a source.
potential_t = make_periodic_potential(cell_t, eps_t)
point = np.array([0.42, 0.37, 0.51])
step = 1e-3
divergence = 0.0
for i, ei in enumerate(step * np.eye(3)):
    for j, ej in enumerate(step * np.eye(3)):
        mixed = (potential_t(point + ei + ej) - potential_t(point + ei - ej)
                 - potential_t(point - ei + ej) + potential_t(point - ei - ej))
        divergence += eps_t[i, j] * mixed / (4 * step**2)
assert abs(divergence * volume_t / (4 * PI) - 1) < 1e-3

# Zero cell mean: a shifted n^3 grid has an error exactly proportional to 1/n^2.
grid_means = []
for n in (4, 8):
    ticks = np.arange(n)
    grid = np.stack(np.meshgrid(ticks, ticks, ticks), axis=-1).reshape(-1, 3)
    fractions = (grid + np.array([0.5, 0.4, 0.3])) / n
    grid_means.append(np.mean([potential_t(f @ cell_t) for f in fractions]))
cell_mean = (4 * grid_means[1] - grid_means[0]) / 3
assert abs(cell_mean) < 1e-9

# v is the limit of periodic minus isolated potential at the charge.
near = 1e-3 * np.array([[0.6, -0.5, 0.4]])
limit = potential_t(near[0]) - isolated_potential(near, eps_t)[0]
shift_t = ewald_shift(cell_t, eps_t)
assert abs(limit - shift_t) < 1e-5

# Independence of eta, and agreement with the Gaussian-charge energy.
eta_t = natural_eta(cell_t, eps_t)
for factor in (0.6, 1.7):
    assert abs(ewald_parts(cell_t, eps_t, factor * eta_t).sum() - shift_t) < 1e-11
gauss_t = gaussian_shift(cell_t, eps_t)
assert abs(gauss_t - shift_t) < 1e-4 * abs(shift_t)

# --- Uniaxial tensor and hexagonal cells, also with strong anisotropy ---
assert abs(triangular_constant(1.1) - M_TRI) < 1e-11
for a, c, perp, par in [(1.0, 1.1, 9.7, 10.0), (1.0, 0.7, 3.0, 8.0),
                        (1.0, 3.2, 6.0, 2.5)]:
    full = ewald_shift(hexagonal_cell(a, c), np.diag([perp, perp, par]))
    assert abs(layer_parts(a, c, perp, par).sum() - full) < 1e-10
    # Madelung constant of the rescaled shape from isotropic Gaussian charges.
    gamma = c / a * np.sqrt(perp / par)
    shape = hexagonal_cell(1.0, gamma)
    alpha = -gaussian_shift(shape, np.eye(3)) * np.linalg.det(shape) ** (1 / 3)
    volume = np.sqrt(3) / 2 * a**2 * c
    mapped = -alpha / ((perp**2 * par) ** (1 / 3) * volume ** (1 / 3))
    assert abs(mapped - full) < 1e-8

# --- Worked example: rough two-figure inputs for 4H-SiC ---
a0, c0, perp, par, charge = 3.1, 10.0, 9.7, 10.0, 2
eps = np.diag([perp, perp, par])
geometric = (perp**2 * par) ** (1 / 3)
arithmetic = (2 * perp + par) / 3
best = minimize_scalar(lambda g: -madelung(g), bounds=(0.5, 2.0),
                       method="bounded", options={"xatol": 1e-9})
gamma_zero = brentq(madelung, 2.0, 5.0, xtol=1e-13)
ratio_zero = gamma_zero * np.sqrt(par / perp)
assert abs(ewald_shift(hexagonal_cell(1.0, ratio_zero), eps)) < 1e-10
assert all(madelung(g) < -best.fun for g in np.linspace(0.3, 5.0, 48))

print(f"e^2/(4 pi eps0) = {COULOMB:.5f} eV angstrom")
print(f"inputs: a = {a0} angstrom, c = {c0} angstrom, charge = {charge} e")
print(f"inputs: eps_perp = {perp}, eps_par = {par} (dimensionless)")
print(f"geometric mean eps = {geometric:.5f}, arithmetic = {arithmetic:.5f}")
print(f"triangular-layer constant M = {M_TRI:.6f}")
print(f"largest alpha = {-best.fun:.6f} at gamma' = {best.x:.4f}")
print(f"alpha = 0 at gamma' = {gamma_zero:.5f}")
print(f"sign change at c_s/a_s = {ratio_zero:.5f}")
print(f"triclinic test: v Ewald = {shift_t:.7f}, Gaussian = {gauss_t:.7f}"
      " (1/length)")

main_cell = hexagonal_cell(6 * a0, 2 * c0)
eta0 = natural_eta(main_cell, eps)
print("6x6x2 cell, Ewald terms of v in 1/angstrom:")
for eta in (eta0, 1.5 * eta0):
    parts = ewald_parts(main_cell, eps, eta)
    print(f" eta = {eta:.6f} 1/angstrom")
    print(f"  real = {parts[0]:.8f}, reciprocal = {parts[1]:.8f}")
    print(f"  background = {parts[2]:.8f}, self = {parts[3]:.8f}")
    print(f"  sum v = {parts.sum():.8f}")

for n, m in [(6, 2), (4, 4), (4, 5)]:
    a_s, c_s = n * a0, m * c0
    cell = hexagonal_cell(a_s, c_s)
    volume = np.linalg.det(cell)
    shift = ewald_shift(cell, eps)
    layers = layer_parts(a_s, c_s, perp, par)
    assert abs(layers.sum() - shift) < 1e-11
    gamma = c_s / a_s * np.sqrt(perp / par)
    to_mev = 1000 * COULOMB * charge**2 / 2
    energy = to_mev * shift
    e_arith = to_mev * ewald_shift(cell, arithmetic * np.eye(3))
    e_geom = to_mev * ewald_shift(cell, geometric * np.eye(3))
    print(f"{n}x{n}x{m} cell: {8 * n * n * m} atoms, V = {volume:.2f} angstrom^3")
    print(f" a_s = {a_s:.1f} angstrom, c_s = {c_s:.1f} angstrom")
    print(f" c_s/a_s = {c_s / a_s:.5f}, gamma' = {gamma:.5f},"
          f" alpha = {madelung(gamma):.6f}")
    print(f" sheet = {layers[0]:.8f}, layer = {layers[1]:.8f} 1/angstrom")
    print(f" interlayer = {layers[2]:.3e}, v = {shift:.8f} 1/angstrom")
    print(f" E = {energy:.3f} meV, correction -E = {-energy:.3f} meV")
    print(f" isotropic E: arithmetic {e_arith:.3f}, geometric {e_geom:.3f} meV")
    print(f" their errors: {e_arith - energy:.3f}, {e_geom - energy:.3f} meV")

print("checks complete")
```

It prints:

```
e^2/(4 pi eps0) = 14.39965 eV angstrom
inputs: a = 3.1 angstrom, c = 10.0 angstrom, charge = 2 e
inputs: eps_perp = 9.7, eps_par = 10.0 (dimensionless)
geometric mean eps = 9.79899, arithmetic = 9.80000
triangular-layer constant M = 3.921032
largest alpha = 2.860710 at gamma' = 0.9284
alpha = 0 at gamma' = 3.48447
sign change at c_s/a_s = 3.53795
triclinic test: v Ewald = -0.6964712, Gaussian = -0.6964713 (1/length)
6x6x2 cell, Ewald terms of v in 1/angstrom:
 eta = 0.305471 1/angstrom
  real = 0.00039637, reciprocal = 0.00047945
  background = -0.00561854, self = -0.01123708
  sum v = -0.01597980
 eta = 0.458207 1/angstrom
  real = 0.00000400, reciprocal = 0.00336895
  background = -0.00249713, self = -0.01685561
  sum v = -0.01597980
6x6x2 cell: 576 atoms, V = 5992.20 angstrom^3
 a_s = 18.6 angstrom, c_s = 20.0 angstrom
 c_s/a_s = 1.07527, gamma' = 1.05902, alpha = 2.844120
 sheet = 0.00699040, layer = -0.02300044 1/angstrom
 interlayer = 3.024e-05, v = -0.01597980 1/angstrom
 E = -460.207 meV, correction -E = 460.207 meV
 isotropic E: arithmetic -459.494, geometric -459.541 meV
 their errors: 0.713, 0.665 meV
4x4x4 cell: 512 atoms, V = 5326.40 angstrom^3
 a_s = 12.4 angstrom, c_s = 40.0 angstrom
 c_s/a_s = 3.22581, gamma' = 3.17705, alpha = 0.520895
 sheet = 0.03145680, layer = -0.03450067 1/angstrom
 interlayer = 9.590e-12, v = -0.00304386 1/angstrom
 E = -87.661 meV, correction -E = 87.661 meV
 isotropic E: arithmetic -74.126, geometric -74.134 meV
 their errors: 13.535, 13.527 meV
4x4x5 cell: 640 atoms, V = 6658.00 angstrom^3
 a_s = 12.4 angstrom, c_s = 50.0 angstrom
 c_s/a_s = 4.03226, gamma' = 3.97131, alpha = -0.888601
 sheet = 0.03932101, layer = -0.03450067 1/angstrom
 interlayer = 3.014e-14, v = 0.00482034 1/angstrom
 E = 138.822 meV, correction -E = -138.822 meV
 isotropic E: arithmetic 156.979, geometric 156.996 meV
 their errors: 18.157, 18.173 meV
checks complete
```
